**Dipole strip at an end contact: potential, tunnelling and pinning**

The program tests that the interface dipole of a film of height t shifts the band edge by Δ·g(x), with g = 1 at a tall metal and g → (ε_c/ε_e)·t/(πx) far away. Here Δ is the step at a wide contact, x the distance from the metal, and ε_c and ε_e the permittivities of the film and its surroundings. It asserts that the image-strip formula agrees with a finite-volume Poisson solution, also for an anisotropic film and for interface charge at a finite distance. It also asserts the x^(−1/2) decay in front of a thin metal half-plane, using boundary elements, and the slow return to the wide-contact barrier for high films. For the 0.65 nm example, the WKB barrier is 0.281 eV with a pinning factor of 0.725, against 0.440 eV and 0.356 for the wide contact. The output also sizes neglected effects; for the end barrier the image force is the largest. It lowers this barrier, by an estimated 0.03 to 0.11 eV, and it does so mainly by lowering the top of the hump. With it included, tunnelling is no longer the main cause of the weaker pinning. All parameters are round model values, not data for a particular material.

## Program and output

```python
"""
Result under test: at an end contact the interface dipole of a film of height t
shifts the band edge by (step)*g(x), where g = 1 at the metal and
g -> (eps_film/eps_env)*t/(pi*x) far away; an infinite dipole sheet has g = 1
everywhere. The pinned barrier is then a thin hump, and electrons tunnel through.
Symbols: x distance from a tall grounded metal, z height from the film centre,
r = (eps_film-eps_env)/(eps_film+eps_env), lengths in nm, energies in eV from the
metal Fermi level, far = unpinned barrier, neutral = barrier at charge neutrality.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---------- model parameters (round values) ----------
height, eps_film, eps_env = 0.65, 15.0, 4.0
eps_normal = 6.0                 # out-of-plane permittivity, anisotropic variant
mass, valleys = 0.5, 2
far0, neutral = 0.15, 0.60
gap_states = 5e14                # per cm2 per eV
dip = 0.30                       # distance of the interface charge from the metal
temp, temp_hot = 300.0, 358.0
gate_distance = 10.0
metal_depth = 5.0                # band bottom of the metal below its Fermi level

kB = const.k / const.e
wave = np.sqrt(2 * const.m_e * const.e) / const.hbar * 1e-9   # 1/(nm sqrt(eV))
orders = np.arange(-90, 91)


def g_strip(x, z=0.0, t=height, ratio=eps_film / eps_env):
    """Dipole-limit potential in the film over the full step, by image strips."""
    r = (ratio - 1) / (ratio + 1)
    x = np.atleast_1d(np.asarray(x, float))[:, None]
    up, low = orders * t + t / 2 - z, orders * t - t / 2 - z
    angle = np.arctan2(up, x) - np.arctan2(low, x)
    return (r ** np.abs(orders) * angle).sum(axis=1) / np.pi


def g_finite(x, z=0.0, t=height, ratio=eps_film / eps_env, d=dip):
    """Same, for a charge sheet at finite distance d from the metal."""
    r = (ratio - 1) / (ratio + 1)
    x = np.atleast_1d(np.asarray(x, float))[:, None]

    def primitive(u, b):
        b = np.abs(b) + 1e-12
        return u * np.log(u * u + b * b) + 2 * b * np.arctan(u / b)
    up, low = orders * t + t / 2 - z, orders * t - t / 2 - z
    part = (primitive(up, x + d) - primitive(low, x + d)
            - primitive(up, x - d) + primitive(low, x - d))
    return (r ** np.abs(orders) * part).sum(axis=1) / (4 * np.pi * d)


# ---------- finite-volume Poisson solver ----------
def graded(length, first=0.005, growth=1.06):
    n = int(np.ceil(np.log(1 + length * (growth - 1) / first) / np.log(growth)))
    s = np.cumsum(growth ** np.arange(n))
    return np.concatenate([[0.0], length * s / s[-1]])


def poisson(eps_x, eps_z, top=200.0, sheet=False, right=200.0):
    """Upper half of the film and its surroundings; metal at x=0."""
    a = height / 2
    film_edges = a - graded(a)[::-1]
    z_edges = np.concatenate([film_edges, a + graded(top - a)[1:]])
    if sheet:
        left = dip - graded(dip)[::-1]
        x_edges = np.concatenate([left, dip + graded(right - dip)[1:]])
    else:
        x_edges = graded(right)
    hx, hz = np.diff(x_edges), np.diff(z_edges)
    xc, zc = x_edges[:-1] + hx / 2, z_edges[:-1] + hz / 2
    film = zc < a
    ex, ez = np.where(film, eps_x, eps_env), np.where(film, eps_z, eps_env)
    nx, nz = len(hx), len(hz)
    idx = np.arange(nx * nz).reshape(nx, nz)
    gx = 2 * ex * hz / (hx[:-1] + hx[1:])[:, None]
    gz = hx[:, None] / (hz[:-1] / (2 * ez[:-1]) + hz[1:] / (2 * ez[1:]))
    diag, rhs = np.zeros((nx, nz)), np.zeros((nx, nz))
    diag[:-1] += gx
    diag[1:] += gx
    diag[:, :-1] += gz
    diag[:, 1:] += gz
    wall = 2 * ex * hz / hx[0]
    diag[0] += wall
    diag[-1] += 2 * ex * hz / hx[-1]
    diag[:, -1] += 2 * ez[-1] * hx / hz[-1]
    if sheet:
        k = len(left) - 1                       # face that carries the charge
        charge = np.where(film, eps_x / dip * hz, 0.0)
        rhs[k - 1] += charge / 2
        rhs[k] += charge / 2
    else:
        rhs[0] += wall * film
    p, q = idx[:-1].ravel(), idx[1:].ravel()
    s, t = idx[:, :-1].ravel(), idx[:, 1:].ravel()
    rows = np.concatenate([idx.ravel(), p, q, s, t])
    cols = np.concatenate([idx.ravel(), q, p, t, s])
    vals = np.concatenate([diag.ravel(), -gx.ravel(), -gx.ravel(),
                           -gz.ravel(), -gz.ravel()])
    matrix = coo_matrix((vals, (rows, cols))).tocsc()
    sol = spsolve(matrix, rhs.ravel(), permc_spec="MMD_AT_PLUS_A")
    return xc, zc, sol.reshape(nx, nz)


# ---------- test: free strip from its charges ----------
def free_strip(x, half, s=1e-3):
    f = lambda z: np.log(((x + s / 2) ** 2 + z * z) / ((x - s / 2) ** 2 + z * z))
    cuts = [0.0] + [c for c in (x, 10 * x, 100 * x, 1000 * x) if c < half] + [half]
    return sum(quad(f, lo, hi)[0] for lo, hi in zip(cuts[:-1], cuts[1:])) / (2 * np.pi * s)


for x in (0.2, 1.0, 5.0):
    assert abs(free_strip(x, height / 2) / (np.arctan(height / 2 / x) / np.pi) - 1) < 1e-4
far_free = free_strip(20.0, height / 2) * 2 * np.pi * 20.0 / height
assert abs(far_free - 1) < 1e-3
tall_free = free_strip(1.0, 1e4)
assert abs(tall_free - 0.5) < 1e-3

# ---------- test: image sums against the Poisson solver ----------
def deviation(solution, formula):
    xc, zc, phi = solution
    window = (xc > 0.05) & (xc < 10)
    worst = 0.0
    for k in (0, int(np.argmin(abs(zc - height / 4)))):
        ref = formula(xc[window], zc[k])
        diff = phi[window, k] - ref
        assert np.max(abs(diff / ref)) < 0.02
        worst = max(worst, np.max(abs(diff)))
    return worst


stretch = np.sqrt(eps_film / eps_normal)
ratio_aniso = np.sqrt(eps_film * eps_normal) / eps_env


def g_aniso(x, z=0.0):
    return g_strip(x, z * stretch, height * stretch, ratio_aniso)


dev_iso = deviation(poisson(eps_film, eps_film), g_strip)
dev_aniso = deviation(poisson(eps_film, eps_normal), g_aniso)
dev_finite = deviation(poisson(eps_film, eps_film, sheet=True), g_finite)
assert max(dev_iso, dev_aniso, dev_finite) < 5e-3

# ---------- test: far law ----------
reach = eps_film / eps_env * height
for func in (g_strip, g_aniso, g_finite):
    assert abs(func(200.0)[0] * np.pi * 200.0 / reach - 1) < 2e-3
slope_tall = np.log(g_strip(100.0)[0] / g_strip(50.0)[0]) / np.log(2)
assert abs(slope_tall + 1) < 5e-3

# ---------- test: thin metal half-plane, boundary elements (d = 1) ----------
ends = np.concatenate([[0.0], np.geomspace(1e-5, 1e6, 600)])
width, mid = np.diff(ends), (ends[1:] + ends[:-1]) / 2
prim = lambda u: u * np.log(np.abs(u)) - u


def kernel(s):
    s = np.atleast_1d(s)[:, None]
    return -(prim(ends[1:] - s) - prim(ends[:-1] - s)) / width / (2 * np.pi)


n = len(mid)
system = np.zeros((n + 1, n + 1))
system[:n, :n], system[:n, n], system[n, :n] = kernel(mid), -1.0, 1.0
answer = np.linalg.solve(system, np.append(np.log(1 + mid) / (2 * np.pi), -1.0))
probe = np.array([4.0, 25.0, 100.0, 400.0])
thin = kernel(-probe) @ answer[:n] - np.log(probe - 1) / (2 * np.pi) - answer[n]
mapped = np.log((np.sqrt(probe) + 1) / (np.sqrt(probe) - 1)) / (2 * np.pi)
assert np.max(abs(thin / mapped - 1)) < 0.01
slope_thin = np.log(thin[3] / thin[2]) / np.log(4)
assert abs(slope_thin + 0.5) < 0.02

# ---------- pinning at a wide contact ----------
feedback = const.e * gap_states * 1e4 * dip * 1e-9 / (eps_film * const.epsilon_0)
S_wide = 1 / (1 + feedback)


def pinned(far):
    return S_wide * far + (1 - S_wide) * neutral


root = brentq(lambda b: b - far0 - feedback * (neutral - b), 0, 1)
assert abs(root - pinned(far0)) < 1e-9

# ---------- effective barrier ----------
grid = np.concatenate([[0.0], np.geomspace(1e-3, 3000, 2500)])


def barrier_wkb(edge, far, T=temp, x=grid):
    kT, peak = kB * T, max(edge.max(), far)
    if peak - far < 1e-9:
        return far
    E = np.linspace(far, peak, 801)
    root_gap = np.sqrt(np.clip(edge[None, :] - E[:, None], 0, None))
    trans = np.exp(-2 * wave * np.sqrt(mass) * trapezoid(root_gap, x, axis=1))
    total = trapezoid(trans * np.exp(-(E - far) / kT), E) / kT
    return far - kT * np.log(total + np.exp(-(peak - far) / kT))


def end_barrier(far, t=height, T=temp, x=grid):
    return barrier_wkb(far + (pinned(far) - far) * g_strip(x, t=t), far, T, x)


def end_slope(t=height, h=0.01):
    return (end_barrier(far0 + h, t) - end_barrier(far0 - h, t)) / (2 * h)


def triangle_lowering(t):
    """Lowering of a high film's barrier, hump taken as a triangle at the metal."""
    kT, h = kB * temp, 1e-3 * t
    slope = (pinned(far0) - far0) * (1 - g_strip(h, t=t)[0]) / h
    rate = 4 * wave * np.sqrt(mass) / (3 * slope)
    below = quad(lambda e: np.exp(e / kT - rate * e**1.5), 0, 12 * rate ** (-2 / 3))[0]
    return kT * np.log(1 + below / kT)


def transmission(E, widths, levels, m, left, m_left, right):
    """Exact transmission through constant slices, from the right end back."""
    k_right = wave * np.sqrt(m * (E - right))
    k_left = wave * np.sqrt(m_left * (E - left))
    psi, flux = np.ones_like(E, complex), 1j * k_right / m
    for h, v in zip(widths[::-1], levels[::-1]):
        k = wave * np.sqrt(m * (E - v) + 0j) + 1e-12
        c, s = np.cos(k * h), np.sin(k * h)
        psi, flux = psi * c - m * flux / k * s, flux * c + k / m * psi * s
    incident = (psi + m_left * flux / (1j * k_left)) / 2
    return (k_right / m) / (k_left / m_left) / np.abs(incident) ** 2


E_t, V_t = np.array([0.1]), 0.3
q_t = wave * np.sqrt(mass * (V_t - E_t))
closed = 1 / (1 + V_t**2 * np.sinh(q_t) ** 2 / (4 * E_t * (V_t - E_t)))
sliced = transmission(E_t, np.full(5, 0.2), np.full(5, V_t), mass, 0.0, mass, 0.0)
assert abs(sliced[0] / closed[0] - 1) < 1e-8


def barrier_exact(widths, levels, far):
    kT = kB * temp
    E = np.linspace(far + 2e-4, max(levels) + 15 * kT, 1500)
    tr = transmission(E, widths, levels, mass, -metal_depth, 1.0, levels[-1])
    return far - kT * np.log(trapezoid(tr * np.exp(-(E - far) / kT), E) / kT)


phi_wide, phi_end, S_end = pinned(far0), end_barrier(far0), end_slope()
step = phi_wide - far0
assert far0 < phi_end < phi_wide
assert S_end > S_wide
fine = np.concatenate([[0.0], np.geomspace(1e-3, 3000, 5000)])
grid_shift = end_barrier(far0, x=fine) - phi_end
assert abs(grid_shift) < 1e-3

heights = [0.65, 2.0, 5.0, 20.0, 100.0]
table = [(t, end_barrier(far0, t), end_slope(t)) for t in heights]
assert all(b[1] > a[1] for a, b in zip(table[:-1], table[1:]))

# ---------- test: slow return to the wide contact for high films ----------
lowering = {t: phi_wide - end_barrier(far0, t) for t in (100.0, 1000.0)}
for t, value in lowering.items():
    assert abs(value / triangle_lowering(t) - 1) < 0.03
assert abs(lowering[1000.0]) < 0.005
assert abs(table[-1][2] - S_wide) < 0.02

# ---------- neglected effects ----------
edge = far0 + step * g_strip(grid)
exact_end = barrier_exact(np.diff(grid), (edge[1:] + edge[:-1]) / 2, far0)
exact_wide = barrier_exact(np.array([1.0]), np.array([phi_wide]), phi_wide)
assert exact_end < exact_wide

phi_aniso = barrier_wkb(far0 + step * g_aniso(grid), far0)
local = g_finite(dip)[0]
S_local = 1 / (1 + feedback * local)
hump = (1 - S_local) * (neutral - far0) * g_finite(grid) / local
phi_finite = barrier_wkb(far0 + hump, far0)

xg, zg, pg = poisson(eps_film, eps_film, top=gate_distance)
g_gate = np.interp(grid, np.append(0.0, xg), np.append(1.0, pg[:, 0]), right=0.0)
phi_gate = barrier_wkb(far0 + step * g_gate, far0)
gate20 = np.interp(20.0, grid, g_gate)
assert gate20 < 0.5 * g_strip(20.0)[0]

half = brentq(lambda x: g_strip(x)[0] - 0.5, 1e-3, 50)
field = step * (1 - g_strip(1e-3)[0]) / 1e-3 * 10          # MV/cm
image = const.e / (16 * np.pi * const.epsilon_0 * half * 1e-9)
kT_J = const.k * temp
density = (valleys * mass * const.m_e * kT_J / (np.pi * const.hbar**2)
           * np.exp(-far0 / (kB * temp)))
screen = 2 * eps_env * const.epsilon_0 * kT_J / (const.e**2 * density) * 1e9
far_high = 0.80
edge_high = far_high + (pinned(far_high) - far_high) * g_strip(grid)

# ---------- output ----------
print(f"film height {height} nm, charge distance {dip} nm")
print(f"permittivity film {eps_film}, surroundings {eps_env}")
print(f"mass {mass} m_e, valleys {valleys}, temperature {temp} K")
print(f"gap states {gap_states:.1e} /(cm2 eV)")
print(f"unpinned barrier {far0} eV, neutrality barrier {neutral} eV")
print(f"free strip: phi*2*pi*x/t at 20 nm = {far_free:.5f}")
print(f"free tall strip: phi/(dipole/eps) = {tall_free:.5f}")
print(f"image weight r = {(eps_film-eps_env)/(eps_film+eps_env):.4f}")
print(f"effective height (eps ratio * t) = {reach:.3f} nm")
print("x (nm), g, far law, g without contrast:")
for x in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0, 50.0):
    print(f"  {x:5.1f}  {g_strip(x)[0]:.4f}  {reach/(np.pi*x):.4f}"
          f"  {g_strip(x, ratio=1.0)[0]:.4f}")
print(f"distance where g = 1/2: {half:.3f} nm")
print(f"decay exponent, tall metal: {slope_tall:.4f}")
print(f"decay exponent, thin metal: {slope_thin:.4f}")
print(f"max |Poisson - formula|: isotropic {dev_iso:.1e}")
print(f"  anisotropic {dev_aniso:.1e}, finite d {dev_finite:.1e}")
print(f"feedback e2*D*d/eps = {feedback:.3f}")
print(f"wide contact: S = {S_wide:.3f}, barrier {phi_wide:.3f} eV")
print(f"dipole step {step:.3f} eV")
print(f"end contact: S = {S_end:.3f}, barrier {phi_end:.3f} eV")
print(f"shift on doubling the x grid {grid_shift*1e3:.3f} meV")
print("film height (nm), effective barrier on centre line (eV), S:")
for t, b, s in table:
    print(f"  {t:6.2f}  {b:.3f}  {s:.3f}")
print("height (nm), centre-line lowering below wide contact, triangle (meV):")
for t, value in lowering.items():
    print(f"  {t:6.0f}  {value*1e3:.2f}  {triangle_lowering(t)*1e3:.2f}")
print(f"unpinned {far_high:.2f} eV: wide {pinned(far_high):.3f} eV,"
      f" end {edge_high.max():.3f} eV")
print("Neglected effects:")
print(f"exact waves: wide {exact_wide:.3f} eV, end {exact_end:.3f} eV")
print(f"  metal band bottom {metal_depth} eV below Fermi level")
print(f"out-of-plane permittivity {eps_normal}: end {phi_aniso:.3f} eV")
print(f"finite d, uniform charge, film centre: potential at charge / full step {local:.3f}")
print(f"  local S {S_local:.3f}, end barrier {phi_finite:.3f} eV")
print(f"gates at {gate_distance} nm: end barrier {phi_gate:.3f} eV")
print(f"  g at 20 nm: gated {gate20:.5f}, open {g_strip(20.0)[0]:.5f}")
print(f"at {temp_hot} K: end barrier {end_barrier(far0, T=temp_hot):.3f} eV")
print(f"peak field at film centre, dipole limit: {field:.2f} MV/cm")
print(f"image lowering at half distance: {image/eps_film:.3f} eV (film eps)")
print(f"  {image/eps_env:.3f} eV (surroundings eps)")
print(f"mobile electrons (edge at unpinned barrier) {density*1e-4:.2e} /cm2, screening {screen:.1f} nm")
print("no test failed")
```

Output:

```
film height 0.65 nm, charge distance 0.3 nm
permittivity film 15.0, surroundings 4.0
mass 0.5 m_e, valleys 2, temperature 300.0 K
gap states 5.0e+14 /(cm2 eV)
unpinned barrier 0.15 eV, neutrality barrier 0.6 eV
free strip: phi*2*pi*x/t at 20 nm = 0.99991
free tall strip: phi/(dipole/eps) = 0.49997
image weight r = 0.5789
effective height (eps ratio * t) = 2.438 nm
x (nm), g, far law, g without contrast:
    0.5  0.6119  1.5518  0.3669
    1.0  0.4487  0.7759  0.2000
    2.0  0.2952  0.3879  0.1026
    5.0  0.1433  0.1552  0.0413
   10.0  0.0757  0.0776  0.0207
   20.0  0.0385  0.0388  0.0103
   50.0  0.0155  0.0155  0.0041
distance where g = 1/2: 0.804 nm
decay exponent, tall metal: -0.9988
decay exponent, thin metal: -0.5017
max |Poisson - formula|: isotropic 1.4e-04
  anisotropic 1.4e-04, finite d 2.2e-04
feedback e2*D*d/eps = 1.810
wide contact: S = 0.356, barrier 0.440 eV
dipole step 0.290 eV
end contact: S = 0.725, barrier 0.281 eV
shift on doubling the x grid -0.000 meV
film height (nm), effective barrier on centre line (eV), S:
    0.65  0.281  0.725
    2.00  0.348  0.567
    5.00  0.391  0.458
   20.00  0.423  0.385
  100.00  0.435  0.364
height (nm), centre-line lowering below wide contact, triangle (meV):
     100  5.32  5.32
    1000  1.11  1.11
unpinned 0.80 eV: wide 0.671 eV, end 0.800 eV
Neglected effects:
exact waves: wide 0.473 eV, end 0.290 eV
  metal band bottom 5.0 eV below Fermi level
out-of-plane permittivity 6.0: end 0.285 eV
finite d, uniform charge, film centre: potential at charge / full step 0.746
  local S 0.426, end barrier 0.290 eV
gates at 10.0 nm: end barrier 0.279 eV
  g at 20 nm: gated 0.01219, open 0.03853
at 358.0 K: end barrier 0.287 eV
peak field at film centre, dipole limit: 3.14 MV/cm
image lowering at half distance: 0.030 eV (film eps)
  0.112 eV (surroundings eps)
mobile electrons (edge at unpinned barrier) 3.26e+10 /cm2, screening 35.0 nm
no test failed
```
